Dear Anna,

The closed formula for band-to-band tunnelling dark current contains a single field F. That is an assumption: the field is taken to be the same at every point where an electron crosses the gap. Below I drop it for a p–i–n photodiode of the long-wave HgCdTe kind at 40 K, in which residual doping tilts the field across the i-layer. If F is read as the mean field, the correction linear in the tilt cancels. The first surviving one is quadratic, and I derive it in closed form.

1. The uniform-field result

Take two mirror-image bands with gap Eg and the same band-edge mass m. Let u be the electron energy measured from the local midgap, and let k be the wavevector. The two-band dispersion is

  u² = Eg²/4 + Eg ħ²k²/(2m).

Let q be the magnitude of the electron charge and F the magnitude of the field. Split k into a part along the field and a transverse part k⊥, and write E⊥ = ħ²k⊥²/(2m). Inside the gap the part along the field is imaginary, iκ, with

  κ² = (2m/(ħ² Eg)) (Eg²/4 + Eg E⊥ − u²).

The WKB transmission is taken as exp(−S), with S = 2∫κ dx between the turning points. The energy u changes along the path as du = qF dx, so that

  S = (2/(ħq)) √(2m/Eg) ∫ √(Eg²/4 + Eg E⊥ − u²) du/F.

If F is constant, it leaves the integral. What remains is the area of a half disc, (π/2)(Eg²/4 + Eg E⊥), and therefore

  S = b + E⊥/E₁,
  b = π √(2m) Eg^(3/2)/(4ħqF),
  E₁ = ħqF/(π √(2m Eg)) = Eg/(4b).

Each transverse state and spin carries a current q/(2πħ) per unit energy. The transverse states, counted with both spins, number m/(πħ²) per unit area and unit E⊥. The current density is then

  J = (q m/(2π²ħ³)) ∫dE ∫dE⊥ exp(−S).

I take the valence states to be full and the conduction states empty throughout the energy window, and I extend the E⊥ integral to infinity. The E⊥ integral gives E₁. The energy integral gives the width of the window, which is qV for reverse bias V when the quasi-Fermi levels of the two contacts sit at their majority band edges. The result is

  J₀ = √(2m) q³ F V/(4π³ħ² √Eg) · exp(−b).

Since b is proportional to 1/F, ln(J₀/(FV)) is a straight line against 1/F.

2. Where the constant field enters

The assumption was used three times:

(a) F left the integral for the tunnelling exponent at E⊥ = 0.
(b) F left the integral that fixes E₁, and so the prefactor.
(c) The transmission was the same at every energy in the window, so the energy integral became a plain factor qV.

Step (c) is easy to overlook. Electrons of different energy cross the gap at different places. If the field differs between those places, so does the exponent.

3. A tilted field

Let the i-layer have thickness d and a uniform net density N of ionised dopants, with no free carriers in it. Let the contacts be doped heavily enough that I may neglect the band bending inside them. With permittivity ε, Gauss's law makes the field linear in position:

  F(x) = F₀ [1 + δ(2x/d − 1)],
  δ = qNd/(2εF₀).

Here F₀ is the mean field and δ is the relative tilt. The field runs from F₀(1 − δ) at one face to F₀(1 + δ) at the other. I assume |δ| < 1, so the field does not change sign. Exchanging donors for acceptors reverses the sign of δ.

The bands bend by W = Eg + qV in total, because the quasi-Fermi levels sit at the band edges and are separated by qV. The mean field follows as

  F₀ = (Eg + qV)/(qd).

This relation does not involve N, so the tilt redistributes the field without changing its mean.

It helps to use energy as the coordinate. Let w be the amount by which the midgap energy has fallen below its halfway value, so that w runs from −W/2 to W/2. From dw = qF dx, the derivative of F² with respect to w is a constant. Matching the two faces gives

  F² = F₀² (1 + δ² + 4δw/W).

The reciprocal field is therefore

  F₀/F = (1 + δ² + 4δw/W)^(−1/2)
    = 1 − 2δ(w/W) + δ²[6(w/W)² − 1/2] + terms in δ³ and higher.

An electron that meets midgap at w = t tunnels from w = t − Eg/2 to w = t + Eg/2. The window is covered as t runs from −qV/2 to qV/2, and every such path at E⊥ = 0 lies inside the i-layer. Define

  τ = t/W, η = Eg/W, ν = qV/W, with η + ν = 1.

From here on b and E₁ stand for their uniform-field values at F = F₀.

4. The corrected exponent and prefactor

Set u = (Eg/2) sin θ on the path. At E⊥ = 0 the exponent becomes S = bA(τ), where A is the average of F₀/F with weight (2/π)cos²θ over −π/2 < θ < π/2. Under this weight sin θ averages to zero and sin²θ to 1/4. Through second order in δ,

  A = 1 − 2δτ + δ²(6τ² + 3η²/8 − 1/2).

The part of the tilt that is odd along the path has cancelled. The field gained on one side of midgap is paid back on the other, because the two-band barrier is symmetric about midgap.

For the transverse energy I expand S to first order in E⊥. In the uniform field S was already linear in E⊥, so this step leaves J₀ unchanged. The integrand vanishes at the turning points, so their displacement does not contribute to the derivative. The effect is to replace 1/E₁ by G(τ)/E₁, where G is the average of F₀/F with uniform weight in θ. Under that weight sin²θ averages to 1/2, and

  G = 1 − 2δτ + δ²(6τ² + 3η²/4 − 1/2).

The ratio of the current to the uniform-field current at the mean field is then

  J/J₀ = (1/ν) ∫ exp[b(1 − A)]/G dτ, from τ = −ν/2 to ν/2.

Now expand in δ. The linear term is 2(b + 1)τδ, which is odd in τ and integrates to zero over the window. The quadratic term of the integrand is

  δ² [2(b² − b − 1)τ² + (b + 1)/2 − (3/8)(b + 2)η²].

The average of τ² over the window is ν²/12. The first correction is therefore

  J/J₀ = 1 + Δ, Δ = δ²C,
  C = ν²(b² − b − 1)/6 + (b + 1)/2 − (3/8)(b + 2)η².

The three terms have separate meanings.

The first comes from the window. Electrons crossing in the stronger field gain more transmission than those crossing in the weaker field lose, because the exponential is convex. This term contains b², so it grows faster with b than the other two.

The second comes from the middle of the bending. At w = 0 the field is F₀√(1 + δ²), which exceeds F₀ by the fraction δ²/2 to this order. The exponent turns that into a relative gain of bδ²/2, and the prefactor adds δ²/2.

The third comes from the variation of the field along a single path. It lengthens the average barrier and lowers the current.

For b > 2 the sum is positive at every reverse bias. The first term is then positive. Since η < 1, the other two together exceed (b + 1)/2 − (3/8)(b + 2) = (b − 2)/8. A weak tilt thus raises the tunnelling current at fixed mean field, and it does so for either sign of the doping, since δ enters squared.

5. How large it is at 40 K

I have no measured values for your layer, so the following numbers belong to a model diode. Its assumed parameters are:

  gap Eg = 0.1 eV
  mass m = 0.01 electron masses
  relative permittivity ε/ε₀ = 17
  i-layer thickness d = 200 nm
  residual doping N = 10¹⁵ cm⁻³

The gap corresponds to a photon wavelength of 12.4 µm. I set the reverse bias to 0.1 V. At 40 K the thermal energy is 3.45 meV, less than a twentieth of the window qV. The full and empty occupations of section 1 are kept as a premise for both J and J₀.

The uniform-field quantities are:

  mean field F₀ = 1.00 × 10⁴ V/cm
  exponent b = 12.7
  transverse energy scale E₁ = 1.96 meV
  current density J₀ = 0.0947 A/cm²

The doping gives a tilt δ = 0.106. The three terms of Δ, in the order above, are:

  window: 7.00 %
  middle of the bending: 7.77 %
  single path: −1.56 %

Their sum is Δ = 13.2 %. That is the first correction to the dark current of the model diode when the uniform field is given up.

To see what the quadratic formula leaves out, I evaluated the integral for J/J₀ in section 4 with the full F₀/F in both averages. Here are the results for three doping levels, with all else unchanged:

  N = 5.0 × 10¹⁴ cm⁻³: δ = 0.0532, Δ = 3.30 %, full integral 3.33 %
  N = 1.0 × 10¹⁵ cm⁻³: δ = 0.106, Δ = 13.2 %, full integral 13.7 %
  N = 2.0 × 10¹⁵ cm⁻³: δ = 0.213, Δ = 52.8 %, full integral 60.5 %

In all three cases the full integral lies above the quadratic formula. At the middle doping the difference is less than a tenth of the correction.

At fixed thickness and bias, Δ is proportional to N². The quadratic formula therefore reaches 1/10 at N = 8.70 × 10¹⁴ cm⁻³ in this model. Below that density, the formula puts the error of the uniform-field current under a tenth of J₀.

6. Which field to insert

The cancellation of the linear term depends on reading F as the mean field. Suppose instead that you insert the largest field in the layer, F₀(1 + δ) for positive δ. The uniform formula then returns

  J₀(F₀(1 + δ))/J₀(F₀) = (1 + δ) exp[bδ/(1 + δ)].

For small δ this is 1 + (b + 1)δ, an error of first order in the tilt. In the model diode the ratio is 3.76. Compared with the full integral, the maximum field overestimates the current by a factor of 3.31. The mean field underestimates it by a factor of 1.14.

So if you know the gap, the bias and the thickness of the depleted layer, use F₀ = (Eg + qV)/(qd) and multiply J₀ by 1 + Δ. The doping is then needed for the correction and not for the leading term.

7. What it does to the straight line

Suppose you vary the bias at fixed d and N and plot ln(J/(F₀V)) against 1/F₀. The uniform theory gives a slope of −bF₀, which is independent of bias. To order δ² the tilt adds Δ to the logarithm, and Δ itself changes with bias.

Let s be 1/F₀ divided by its value at the operating point. Then b, δ and η are each proportional to s, while ν = 1 − η. Differentiating Δ at s = 1 gives

  dΔ/ds = δ² [2C − ην(b² − b − 1)/3 + ν²(2b² − b)/6 + b/2 − (3/8)η²(3b + 4)].

The local slope corresponds to an apparent exponent b − dΔ/ds. In the model diode dΔ/ds is 0.298, which is 2.34 % of b. The line is that much less steep at the operating point.

If you extract the mass from the slope at known gap, use b ∝ √m. The apparent mass is the true mass times (1 − (dΔ/ds)/b)². For the model diode it comes out 4.63 % too low. To remove this shift to order δ², subtract Δ from each logarithm before fitting. Because Δ contains b, start with the mass from the uncorrected fit and repeat until it settles.

To put your own diode in place of the model, I need its gap at 40 K, the band-edge mass, the permittivity, the depleted thickness and the residual doping.

With best regards,
Martin